# The F-model transition at kT ln 2 = ε and its infinite order: test program

```python
# F model (six-vertex, square lattice): weights a = b = exp(-K), c = 1, K = epsilon/kT.
# Result under test: the free energy is singular only at K = ln 2, where every
# derivative is continuous but the Taylor series has zero radius of convergence.
# Disordered side: exp(K) = 2 cos(mu/2).  Ordered side: exp(K) = 2 cosh(lam/2).
# -f/kT = -K + G, where G is the "excess".  D is the mismatch between the
# continued disordered excess and the true ordered excess.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy import constants
import mpmath as mp

mp.mp.dps = 25
LN2 = mp.log(2)


def monodromy(a, b, c, sites):
    """2 x 2 array of operators on a row of vertical arrows (0 = up, 1 = down)."""
    site = [[sp.csr_matrix([[a, 0.0], [0.0, b]]), sp.csr_matrix([[0.0, 0.0], [c, 0.0]])],
            [sp.csr_matrix([[0.0, c], [0.0, 0.0]]), sp.csr_matrix([[b, 0.0], [0.0, a]])]]
    row = site
    for _ in range(sites - 1):
        row = [[(sp.kron(row[i][0], site[0][j], format="csr")
                 + sp.kron(row[i][1], site[1][j], format="csr")).tocsr()
                for j in range(2)] for i in range(2)]
    return row


def transfer(a, b, c, sites):
    row = monodromy(a, b, c, sites)
    return (row[0][0] + row[1][1]).tocsr()


def extreme_eigenvalue(matrix, which):
    start = np.random.default_rng(7).random(matrix.shape[0])
    return float(eigsh(matrix, k=1, which=which, v0=start,
                       return_eigenvectors=False)[0])


def phase(x, g, ordered):
    if ordered:
        q = np.exp(-2 * g)
        return 2 * x + 2 * np.arctan2(q * np.sin(2 * x), 1 - q * np.cos(2 * x))
    return 2 * np.arctan(np.tanh(x) / np.tan(g))


def slope(x, g, ordered):
    if ordered:
        return 2 * np.sinh(2 * g) / (np.cosh(2 * g) - np.cos(2 * x))
    return 2 * np.sin(2 * g) / (np.cosh(2 * x) - np.cos(2 * g))


def bethe_roots(angle, sites, ordered):
    """Newton solution with a step-halving safeguard."""
    count = sites // 2
    label = np.arange(count) - (count - 1) / 2
    if ordered:
        x = 2 * np.pi * label / sites
    else:
        x = 2 * angle / np.pi * np.arctanh(np.tan(np.pi * label / sites))

    def residual(y):
        diff = y[:, None] - y[None, :]
        return (sites * phase(y, angle / 2, ordered)
                - phase(diff, angle, ordered).sum(axis=1) - 2 * np.pi * label)

    error = residual(x)
    for _ in range(80):
        if np.linalg.norm(error) < 1e-10:
            break
        kernel = slope(x[:, None] - x[None, :], angle, ordered)
        jacobian = np.diag(sites * slope(x, angle / 2, ordered)
                           - kernel.sum(axis=1)) + kernel
        step = np.linalg.solve(jacobian, -error)
        scale = 1.0
        while (np.linalg.norm(residual(x + scale * step)) >= np.linalg.norm(error)
               and scale > 1e-6):
            scale /= 2
        x = x + scale * step
        error = residual(x)
    assert np.linalg.norm(error) < 1e-9
    return x


def bethe_log_excess(angle, sites, ordered):
    """ln(Lambda)/N - ln(a) at a = b from the Bethe roots."""
    x = bethe_roots(angle, sites, ordered)
    if ordered:
        factors = np.abs(np.sinh(angle + 1j * x) / np.sin(x))
    else:
        factors = np.abs(np.sin(angle + 1j * x) / np.sinh(x))
    return (np.log(2) + np.log(factors).sum()) / sites


def excess_disordered(mu, tilt=0):
    """Infinite-row integral; a tilted ray continues it to complex mu."""
    turn = mp.exp(-1j * tilt) if tilt else mp.mpf(1)
    rate = mp.re(mu * turn)
    end = 75 / rate
    points = [mp.mpf(0)]
    mark = mp.mpf(1)
    while mark < end:
        points.append(mark)
        mark *= 2
    points.append(end)

    def integrand(r):
        x = r * turn
        return mp.tanh(mu * x) * mp.sinh((mp.pi - mu) * x) / (r * mp.sinh(mp.pi * x))
    return mp.quad(integrand, points)


def excess_ordered(lam):
    total = lam / 2
    for m in range(1, int(65 / lam) + 2):
        total += mp.exp(-m * lam) * mp.tanh(m * lam) / m
    return total


def mismatch(lam):
    return 4 * mp.nsum(lambda m: mp.atan(mp.exp(-m * mp.pi**2 / lam)), [1, 40])


def ordered_parameter(K):
    return 2 * mp.acosh(mp.exp(K) / 2)


def log_partition(K):
    """-f/kT per vertex, away from the transition."""
    if K > LN2:
        return -K + excess_ordered(ordered_parameter(K))
    return -K + excess_disordered(2 * mp.acos(mp.exp(K) / 2))


# --- exchange algebra, from explicit operators on three sites
mu_test, u, v = 1.2, 0.37, 0.81


def weights(w):
    return np.sin(mu_test - w), np.sin(w), np.sin(mu_test)


def dense_monodromy(w):
    row = monodromy(*weights(w), 3)
    return np.array([[row[i][j].toarray() for j in range(2)] for i in range(2)])


Mu, Mv = dense_monodromy(u), dense_monodromy(v)
a_uv, b_uv, c_uv = weights(u - v)
a_vu, b_vu, _ = weights(v - u)
R = np.zeros((2, 2, 2, 2))
for i in range(2):
    R[i, i, i, i] = a_uv
    R[i, 1 - i, i, 1 - i] = b_uv
    R[i, 1 - i, 1 - i, i] = c_uv
left = np.einsum("pqik,ijab,klbc->pqjlac", R, Mu, Mv)
right = np.einsum("qlab,pjbc,jlrs->pqrsac", Mv, Mu, R)
assert np.allclose(left, right, atol=1e-12)
A_u, B_u, D_u = Mu[0, 0], Mu[0, 1], Mu[1, 1]
A_v, B_v, D_v = Mv[0, 0], Mv[0, 1], Mv[1, 1]
assert np.allclose(A_u @ B_v, (a_vu * B_v @ A_u - c_uv * B_u @ A_v) / b_vu, atol=1e-12)
assert np.allclose(D_u @ B_v, (a_uv * B_v @ D_u - c_uv * B_u @ D_v) / b_uv, atol=1e-12)
assert np.allclose(B_u @ B_v, B_v @ B_u, atol=1e-12)

# --- Bethe eigenvalue at unequal a and b against full diagonalization
spectral = 0.3 * mu_test
roots = mu_test / 2 + 1j * bethe_roots(mu_test, 8, False)
a_s, b_s, c_s = weights(spectral)
a_1, b_1, _ = weights(roots - spectral)
a_2, b_2, _ = weights(spectral - roots)
bethe_value = a_s**8 * np.prod(a_1 / b_1) + b_s**8 * np.prod(a_2 / b_2)
direct_value = np.linalg.eigvals(transfer(a_s, b_s, c_s, 8).toarray()).real.max()
assert abs(bethe_value - direct_value) < 1e-9 * direct_value

# --- leading eigenvalue over all sectors, a = b, both phases
lam_half = float(ordered_parameter(2 * LN2))      # T = Tc/2
cases = [(np.pi / 2, False), (2 * np.pi / 3, False), (mu_test, False), (lam_half, True)]
finite = {}
gap = {}
for angle, ordered in cases:
    ratio = 2 * (np.cosh(angle / 2) if ordered else np.cos(angle / 2))
    for sites in (8, 12):
        matrix = transfer(1.0, 1.0, ratio, sites)
        top = extreme_eigenvalue(matrix, "LA")
        finite[angle, sites] = np.log(top) / sites
        assert abs(finite[angle, sites] - bethe_log_excess(angle, sites, ordered)) < 1e-9
        if angle in (np.pi / 2, lam_half):
            gap[angle, sites] = np.log(top / abs(extreme_eigenvalue(matrix, "SA")))
assert abs(1.5 * gap[np.pi / 2, 12] / gap[np.pi / 2, 8] - 1) < 0.1
assert gap[lam_half, 12] / gap[lam_half, 8] < 0.3

# --- long rows against the infinite-row formulas
for angle in (np.pi / 2, 2 * np.pi / 3, mu_test):
    short = bethe_log_excess(angle, 64, False)
    long = bethe_log_excess(angle, 128, False)
    limit = (4 * long - short) / 3                # removes the 1/N^2 term
    assert abs(limit - float(excess_disordered(mp.mpf(angle)))) < 1e-6
assert abs(bethe_log_excess(lam_half, 64, True)
           - float(excess_ordered(mp.mpf(lam_half)))) < 1e-9
ice_number = mp.exp(excess_disordered(2 * mp.pi / 3))
assert abs(ice_number - mp.mpf(4) / 3 * mp.sqrt(mp.mpf(4) / 3)) < 1e-15

# --- value at the transition
C = 2 * mp.log(mp.gamma(0.25) / (2 * mp.gamma(0.75)))
C_integral = mp.quad(lambda y: mp.exp(-y) * mp.tanh(y) / y, [0, 1, 2, 4, 8, 16, 32, 70])
assert abs(C - C_integral) < 1e-18


# --- equal Taylor coefficients on both sides, and their factorial growth
def coefficient(n):
    return ((1 - mp.eulernum(2 * n)) * abs(mp.bernoulli(2 * n))
            / (2 * n * mp.factorial(2 * n)))


small = mp.mpf("0.15")
fourth = []
for s, value in ((small**2, excess_disordered(small)), (-small**2, excess_ordered(small))):
    rest = C - value - sum(coefficient(n) * s**n for n in (1, 2, 3))
    fourth.append(rest / s**4)
    assert abs(fourth[-1] / coefficient(4) - 1) < 0.05   # next term is about 2 percent


def growth_law(n):
    return (-1)**(n + 1) * 8 / mp.pi * mp.factorial(2 * n - 1) / mp.pi**(4 * n)


assert abs(coefficient(40) / growth_law(40) - 1) < 1e-10

# --- continuation of the disordered function around the transition
tilt = mp.mpf("0.7")
mu_complex = mp.exp(0.7j)
real_axis = excess_disordered(mu_complex)
tilted_ray = excess_disordered(mu_complex, tilt)
assert abs(real_axis - tilted_ray) < 1e-15
for lam in (mp.mpf(1), mp.mpf(2), mp.mpf(lam_half)):
    difference = excess_disordered(1j * lam, tilt) - excess_ordered(lam)
    assert abs(difference + 1j * mismatch(lam)) < 1e-15
shift = mp.mpf("1e-4")
lam_near = ordered_parameter(LN2 / (1 - shift))
near_law = 4 * mp.exp(-mp.pi**2 / mp.sqrt(8 * LN2 * shift))
assert abs(mismatch(lam_near) / near_law - 1) < 0.05     # correction of order sqrt(t)

# --- one-sided energy and heat capacity at the transition
h = mp.mpf("1e-3")
one_sided = {}
for name, sign in (("above", -1), ("below", 1)):
    f0 = C - LN2
    f1, f2, f3 = [log_partition(LN2 + sign * j * h) for j in (1, 2, 3)]
    energy = -sign * (-3 * f0 + 4 * f1 - f2) / (2 * h)
    heat = LN2**2 * (2 * f0 - 5 * f1 + 4 * f2 - f3) / h**2
    one_sided[name] = (energy, heat)
    assert abs(energy - mp.mpf(1) / 3) < 1e-5
    assert abs(heat - LN2**2 * 28 / 45) < 1e-4


def energy_and_heat(K):
    fm, f0, fp = log_partition(K - h), log_partition(K), log_partition(K + h)
    return -(fp - fm) / (2 * h), K**2 * (fp - 2 * f0 + fm) / h**2


# --- worked example
epsilon = 0.030                                  # eV, chosen model parameter
k_eV = constants.k / constants.e
kTc = epsilon / float(LN2)
print(f"vertex energy epsilon = {epsilon:.3f} eV")
print(f"transition: kTc = {kTc:.6f} eV, Tc = {kTc / k_eV:.2f} K")
print(f"excess G at Tc = {float(C):.8f} (dimensionless)")
print(f"-f/kT at Tc = {float(C - LN2):.8f} (dimensionless)")
print(f"free energy per vertex at Tc = {-kTc * float(C - LN2):.7f} eV")
print(f"infinite-temperature ice number W = {float(ice_number):.8f}")
for name, angle, ordered, K in (("2 Tc", np.pi / 2, False, LN2 / 2),
                                ("Tc/2", lam_half, True, 2 * LN2)):
    infinite = excess_ordered(mp.mpf(angle)) if ordered else excess_disordered(mp.mpf(angle))
    print(f"T = {name}: {'lambda' if ordered else 'mu'} = {angle:.6f}, "
          f"G = {float(infinite):.8f}")
    print(f"  G from rows N=8, 12: {finite[angle, 8]:.8f}, {finite[angle, 12]:.8f}")
    print(f"  log gap of +/- eigenvalues, N=8, 12: {gap[angle, 8]:.6f}, {gap[angle, 12]:.6f}")
    print(f"  free energy per vertex = {float(-(infinite - K) * epsilon / K):.7f} eV")
for name, (energy, heat) in one_sided.items():
    print(f"Tc from {name}: energy = {epsilon * float(energy):.6f} eV, "
          f"heat capacity = {float(heat):.5f} k")
print(f"closed form heat capacity at Tc = {float(LN2**2 * 28 / 45):.5f} k")
for ratio in ("0.5", "0.6", "0.7", "0.8", "0.9", "1.1", "1.2", "1.5"):
    energy, heat = energy_and_heat(LN2 / mp.mpf(ratio))
    print(f"T/Tc = {ratio}: energy = {epsilon * float(energy):.6f} eV, "
          f"heat capacity = {float(heat):.5f} k")
for n in (1, 2, 3, 4, 10, 20, 40):
    print(f"Taylor coefficient g_{n} = {mp.nstr(coefficient(n), 7)}, "
          f"ratio to growth law = {mp.nstr(coefficient(n) / growth_law(n), 8)}")
print(f"g_4 estimated above, below Tc: {mp.nstr(fourth[0], 6)}, {mp.nstr(fourth[1], 6)}")
print(f"exponent constant pi^2/sqrt(8 ln 2) = {float(mp.pi**2 / mp.sqrt(8 * LN2)):.6f}")
for ratio in ("0.99", "0.95", "0.9", "0.8", "0.5"):
    lam = ordered_parameter(LN2 / mp.mpf(ratio))
    D = mismatch(lam)
    print(f"T/Tc = {ratio}: lambda = {float(lam):.6f}, D = {mp.nstr(D, 5)}, "
          f"kT D = {mp.nstr(kTc * mp.mpf(ratio) * D, 4)} eV")
print(f"at 1-T/Tc = 0.0001: D / limiting law = {float(mismatch(lam_near) / near_law):.5f}")
print("all assertions hold")
```

Output:

```
vertex energy epsilon = 0.030 eV
transition: kTc = 0.043281 eV, Tc = 502.25 K
excess G at Tc = 0.78318879 (dimensionless)
-f/kT at Tc = 0.09004160 (dimensionless)
free energy per vertex at Tc = -0.0038971 eV
infinite-temperature ice number W = 1.53960072
T = 2 Tc: mu = 1.570796, G = 0.58312181
  G from rows N=8, 12: 0.59116606, 0.58672981
  log gap of +/- eigenvalues, N=8, 12: 0.806399, 0.529684
  free energy per vertex = -0.0204760 eV
T = Tc/2: lambda = 2.633916, G = 1.39072594
  G from rows N=8, 12: 1.39089538, 1.39073321
  log gap of +/- eigenvalues, N=8, 12: 0.002721, 0.000175
  free energy per vertex = -0.0000959 eV
Tc from above: energy = 0.010000 eV, heat capacity = 0.29894 k
Tc from below: energy = 0.010000 eV, heat capacity = 0.29894 k
closed form heat capacity at Tc = 0.29895 k
T/Tc = 0.5: energy = 0.000565 eV, heat capacity = 0.15824 k
T/Tc = 0.6: energy = 0.001582 eV, heat capacity = 0.31967 k
T/Tc = 0.7: energy = 0.003369 eV, heat capacity = 0.50417 k
T/Tc = 0.8: energy = 0.005846 eV, heat capacity = 0.61537 k
T/Tc = 0.9: energy = 0.008348 eV, heat capacity = 0.49362 k
T/Tc = 1.1: energy = 0.011099 eV, heat capacity = 0.21715 k
T/Tc = 1.2: energy = 0.011926 eV, heat capacity = 0.16841 k
T/Tc = 1.5: energy = 0.013555 eV, heat capacity = 0.09405 k
Taylor coefficient g_1 = 0.08333333, ratio to growth law = 3.187705
Taylor coefficient g_2 = -0.001388889, ratio to growth law = 0.86253181
Taylor coefficient g_3 = 0.0003417108, ratio to growth law = 1.0335602
Taylor coefficient g_4 = -0.0001430225, ratio to growth law = 1.0033019
Taylor coefficient g_10 = -0.004027544, ratio to growth law = 1.000001
Taylor coefficient g_20 = -8780826.0, ratio to growth law = 1.0
Taylor coefficient g_40 = -6.510258e+37, ratio to growth law = 1.0
g_4 estimated above, below Tc: -0.000140708, -0.000145458
exponent constant pi^2/sqrt(8 ln 2) = 4.191235
T/Tc = 0.99: lambda = 0.236945, D = 3.2517e-18, kT D = 1.393e-19 eV
T/Tc = 0.95: lambda = 0.543523, D = 5.1987e-8, kT D = 2.138e-9 eV
T/Tc = 0.9: lambda = 0.795053, D = 1.6249e-5, kT D = 6.33e-7 eV
T/Tc = 0.8: lambda = 1.211691, D = 0.0011607, kT D = 4.019e-5 eV
T/Tc = 0.5: lambda = 2.633916, D = 0.096603, kT D = 0.002091 eV
at 1-T/Tc = 0.0001: D / limiting law = 1.02613
all assertions hold
```
